# Two-electron capacitance transient of the negative-U carbon vacancy in 4H-SiC

A Schottky diode on n-type 4H-SiC contains carbon vacancies, $V_\mathrm C$, of density $N_T$. The vacancy is treated as a double acceptor with charge states $0$, $-$ and $2-$. A filling pulse puts electrons on the vacancies; reverse bias is then restored, and the capacitance recovers as the electrons leave:

$$V_\mathrm C^{2-}\xrightarrow{\;e_1\;}V_\mathrm C^{-}+e^-,\qquad V_\mathrm C^{-}\xrightarrow{\;e_2\;}V_\mathrm C^{0}+e^- .$$

The problem is to find the capacitance transient when the second emission follows the first almost at once, and to decide what it proves.

The level depths below the conduction band edge $E_C$ are $\Delta_1=E_C-E(2-/-)$ and $\Delta_2=E_C-E(-/0)$. The effective electron repulsion is $U=E(2-/-)-E(-/0)=\Delta_2-\Delta_1$, which is negative here: the second electron is bound more deeply than the first. Shallow donors have uniform density $N_D\gg N_T$. One lattice site is considered first, and the emission rates are taken to be independent of the electric field.

The example uses round model parameters, not measured constants of the vacancy: $\Delta_1=0.70$ eV, $\Delta_2=0.50$ eV, $N_D=10^{15}$ cm$^{-3}$, $N_T=10^{12}$ cm$^{-3}$, relative permittivity 10, and $T=300$ K, so that $kT=0.02585$ eV. The band-edge density of states is $N_C=10^{19}$ cm$^{-3}$, and both capture coefficients are $10^{-8}$ cm$^3$/s.

## (a) When does the second emission follow immediately?

*Express $e_2/e_1$ through $U$ and the capture coefficients $c_a$ (capture by $V_\mathrm C^0$) and $c_b$ (capture by $V_\mathrm C^-$). Is negative $U$ sufficient?*

**Solution.** Let $N_0,N_1,N_2$ be the densities of vacancies holding 0, 1 and 2 of these electrons. Take the $0$ and $2-$ states as spin singlets and the $-$ state as a spin doublet, with degeneracies 1, 1 and 2. The Gibbs weights at Fermi level $E_F$ give

$$\frac{N_1}{N_0}=2\,e^{[E_F-E(-/0)]/kT},\qquad \frac{N_2}{N_1}=\frac12\,e^{[E_F-E(2-/-)]/kT}.$$

In equilibrium, capture and emission balance for each transition separately:

$$c_a nN_0=e_2N_1,\qquad c_b nN_1=e_1N_2 .$$

For a nondegenerate electron gas $n=N_Ce^{-(E_C-E_F)/kT}$. On insertion $E_F$ cancels:

$$e_2=c_an\frac{N_0}{N_1}=\tfrac12c_aN_Ce^{-\Delta_2/kT},\qquad
e_1=c_bn\frac{N_1}{N_2}=2c_bN_Ce^{-\Delta_1/kT}.$$

Since $\Delta_1-\Delta_2=|U|$, the ratio is

$$r\equiv\frac{e_2}{e_1}=\frac{c_a}{4c_b}\,e^{|U|/kT}.$$

Negative $U$ is therefore not sufficient by itself. The condition is $r\gg1$, which also involves the capture coefficients and the temperature. With $c_a=c_b$, a ratio of 100 needs $|U|=kT\ln400=0.155$ eV at 300 K.

In the example $|U|=0.20$ eV, so $r=\tfrac14e^{0.20/0.02585}\approx572$. The rates are $e_1=0.348$ s$^{-1}$ and $e_2=199$ s$^{-1}$. A vacancy waits 2.87 s on average for its first emission, but only 5.0 ms more for its second.

## (b) How many electrons remain on the vacancies?

*All vacancies start as $V_\mathrm C^{2-}$, and recapture is negligible. Find the density $m(t)$ of retained electrons, its limit for $r\gg1$, and the error of that limit.*

**Solution.** The rate equations are

$$\dot N_2=-e_1N_2,\qquad \dot N_1=e_1N_2-e_2N_1,$$

with $N_2(0)=N_T$ and $N_1(0)=0$. The first gives $N_2=N_Te^{-e_1t}$. Multiplying the second by $e^{e_2t}$ turns it into

$$\frac{d}{dt}\left(N_1e^{e_2t}\right)=e_1N_Te^{(e_2-e_1)t}.$$

Integration from zero, for $e_1\neq e_2$, gives

$$N_1=N_T\frac{e_1}{e_2-e_1}\left(e^{-e_1t}-e^{-e_2t}\right).$$

Each $V_\mathrm C^{2-}$ counts two electrons and each $V_\mathrm C^-$ one, so $m=2N_2+N_1$:

$$m(t)=N_T\,\frac{(2e_2-e_1)e^{-e_1t}-e_1e^{-e_2t}}{e_2-e_1}.$$

For $r\gg1$ the first coefficient tends to 2 and the second to zero:

$$m(t)\simeq2N_Te^{-e_1t}.$$

The two electrons leave as a pair on the time scale of the measurement, and the slow first emission sets the rate.

The error of this limit is $m-2N_2=N_1$. It is largest when $\dot N_1=0$, that is, when $N_1=N_2/r$. Setting the derivative of the explicit $N_1$ to zero gives the time $t_*=\ln r/(e_2-e_1)$, at which $e^{-e_1t_*}=r^{-1/(r-1)}$. Hence

$$\frac{N_{1,\max}}{N_T}=\frac1r\,r^{-1/(r-1)}=r^{-r/(r-1)}<\frac1r\qquad(r>1).$$

In the example this is 0.0017: where recapture is negligible, fewer than two vacancies in a thousand are singly charged at any moment of the decay. In the thin layers at the slab edges of part (d), where capture acts, the fraction reaches about 2%.

## (c) What is the capacitance signal?

*The pulse has filled the slab $x_1<x<x_2$ inside the depletion region of width $W$, with $x$ measured from the metal. Find the relative capacitance change with respect to the final state.*

**Solution.** Let $\varphi(x)$ be the upward band bending in volts. The electrostatic potential is $-\varphi$, so Poisson's equation reads $\varphi''=\rho/\varepsilon$. In the depletion approximation $\rho=q(N_D-m)$ for $x<W$, while $\varphi$ and $\varphi'$ vanish at $W$. Multiplying by $x$ and integrating by parts,

$$\frac1\varepsilon\int_0^Wx\rho\,dx=\big[x\varphi'\big]_0^W-\int_0^W\varphi'\,dx=\varphi(0)=V,$$

where $V$ is the total band bending. Thus

$$V=\frac q\varepsilon\int_0^Wx\,(N_D-m)\,dx .$$

First consider the capacitance measurement. Its frequency is assumed high enough that the trapped charge is frozen during a cycle. A small voltage change then moves the edge by $dW$, and

$$dV=\frac q\varepsilon W\,[N_D-m(W)]\,dW,\qquad dQ=qA\,[N_D-m(W)]\,dW .$$

The ratio is $C=dQ/dV=\varepsilon A/W$, where $A$ is the diode area.

Now compare the transient with the final state at the same $V$. Let $\delta m$ be the excess of retained electrons and $\delta W$ the resulting shift of the edge. To first order in $N_T/N_D$ the integral stays constant if

$$N_DW\,\delta W=\int_0^Wx\,\delta m\,dx .$$

Retained electrons reduce the positive space charge, so the depletion region must widen and the capacitance falls. From $C\propto1/W$,

$$\frac{\Delta C}{C}=-\frac{\delta W}{W}=-\frac{1}{N_DW^2}\int_0^Wx\,\delta m\,dx .$$

In the slab $\delta m=2N_Te^{-e_1t}$, and $\int_{x_1}^{x_2}x\,dx=(x_2^2-x_1^2)/2$. The two electrons cancel the factor $\tfrac12$:

$$\boxed{\frac{\Delta C(t)}{C}=-\frac{N_T}{N_D}\,F\,e^{-e_1t},\qquad F=\frac{x_2^2-x_1^2}{W^2}}$$

A one-electron trap of the same density in the same slab has $\delta m=N_Te^{-e_1t}$ and gives half this amplitude. Conversely, the one-electron formula $N=-2N_D(\Delta C/C)_{t=0}/F$ applied to the vacancy with the same $F$ returns $2N_T$, the density of emitted electrons rather than of vacancies.

## (d) Where are the edges of the slab?

*Near the depletion edge, the tail of free electrons keeps vacancies filled. Which level fixes the boundary? Find $x_1$ and $x_2$ for a pulse long enough to reach stationary filling.*

**Solution.** In the stationary state both transitions balance, so

$$\frac{N_2}{N_0}=\frac{N_2}{N_1}\frac{N_1}{N_0}=\frac{c_bn}{e_1}\,\frac{c_an}{e_2}.$$

The boundary lies where this ratio is one. With the product $e_1e_2=c_ac_bN_C^2e^{-(\Delta_1+\Delta_2)/kT}$ from part (a), that happens at

$$n_*=N_Ce^{-\bar\Delta/kT},\qquad\bar\Delta=\frac{\Delta_1+\Delta_2}{2}.$$

The Fermi level then coincides with the mean level $E(2-/0)$, 0.60 eV deep, and with neither one-electron level. The capture coefficients have cancelled.

The local electron density is $n=N_De^{-\varphi/v}$ with $v=kT/q$. The band bending at the boundary is therefore

$$\varphi_\lambda=\frac{\bar\Delta}{q}-v\ln\frac{N_C}{N_D}=0.600-0.02585\ln10^4=0.362\ \text V .$$

To turn this into a distance, include the free electrons in Poisson's equation and neglect the few traps:

$$\varphi''=\frac{qN_D}{\varepsilon}\left(1-e^{-\varphi/v}\right).$$

Multiply by $\varphi'$ and integrate from the bulk, where $\varphi=\varphi'=0$:

$$\tfrac12\varphi'^2=\frac{qN_D}{\varepsilon}\left(\varphi-v+ve^{-\varphi/v}\right).$$

For $\varphi\gg v$ the exponential drops out. Since $\varphi$ falls with $x$, the slope of $\sqrt{\varphi-v}$ is the constant $-\sqrt{qN_D/2\varepsilon}$, and so

$$\varphi-v=\frac{qN_D}{2\varepsilon}(W-x)^2 .$$

At the metal, and at the boundary a distance $\lambda$ before $W$, this gives

$$W^2=\frac{2\varepsilon(V-v)}{qN_D},\qquad\lambda^2=\frac{2\varepsilon(\varphi_\lambda-v)}{qN_D}.$$

The free-electron tail thus replaces $V$ by $V-v$. With $W_p$ the depletion width during the pulse, the slab edges are

$$x_1=W_p-\lambda,\qquad x_2=W-\lambda .$$

Vacancies beyond $x_2$ stay filled at reverse bias, and those before $x_1$ are not filled by the pulse.

How long must the pulse last? Near the boundary the singly charged state is short-lived, so set $\dot N_1\simeq0$, which gives $N_1\simeq(e_1N_2+c_anN_0)/(e_2+c_bn)$. Then

$$\dot N_2=c_bnN_1-e_1N_2=\frac{c_ac_bn^2N_0-e_1e_2N_2}{e_2+c_bn}.$$

With $N_0\simeq N_T-N_2$, the relaxation rate is

$$\Gamma=\frac{e_1e_2+c_ac_bn^2}{e_2+c_bn}.$$

At $n_*$ the numerator is $2e_1e_2$. For equal capture coefficients $c_bn_*=\sqrt{e_1e_2}\ll e_2$, so $\Gamma\simeq2e_1$. In the example the boundary itself therefore needs several seconds to become stationary. Deeper in the slab $n$ rises steeply and filling is much faster, so a shorter pulse makes $x_1$ larger but can still fill most of the slab.

## (e) Put in the numbers

*The band bending is 10 V at reverse bias and 1 V during the pulse. Find the signal and compare it with a calculation that includes recapture.*

**Solution.** The reverse-bias width is $W=3.320$ µm. The other lengths follow by scaling with the square root of the reduced band bending:

$$W_p=3.320\sqrt{\frac{1-0.026}{10-0.026}}=1.038\ \text{µm},\qquad
\lambda=3.320\sqrt{\frac{0.362-0.026}{10-0.026}}=0.609\ \text{µm}.$$

Hence $x_1=0.428$ µm and $x_2=2.711$ µm, up to rounding, and

$$F=\frac{2.711^2-0.428^2}{3.320^2}=0.650 .$$

The initial signal is

$$\frac{\Delta C(0)}{C}=-10^{-3}\times0.650=-6.50\times10^{-4}.$$

With $C/A=2.667$ nF/cm$^2$, this is a step of $-1.73$ pF/cm$^2$. A one-electron trap in the same slab would give $-3.25\times10^{-4}$.

For comparison, the three-state rate equations were solved at every depth with capture from the local electron density, which was held at its reverse-bias profile. The trapped charge was then inserted into Poisson's equation with free electrons, and the capacitance was found from the linear response. This gives an initial signal of $-6.52\times10^{-4}$, larger in magnitude than the formula by 0.3%. The electron profiles were computed with all vacancies filled, which moves the slab edges by a relative amount of order $N_T/N_D$, so a difference of this size lies within the neglected higher-order terms. The one-electron formula with $F=0.650$ returns $2.005\times10^{12}$ cm$^{-3}$, twice the vacancy density put in. An analysis that takes $\lambda$ from the 0.70 eV emission depth instead of the mean level uses $F=0.615$ and returns about $2.12\times10^{12}$ cm$^{-3}$.

At $e_1t=1$ the calculated signal has fallen to 0.365 of its initial value, against 0.368 for the pure exponential. One contribution of this sign follows from part (d): $\Gamma>e_1$ wherever $c_an>e_1$, so vacancies near $x_2$ relax faster than those deep in the slab. Its share of the difference was not isolated. The remaining values are in the numerical output.

## (f) What does the signature prove?

*Does a single exponential of double amplitude establish negative $U$? Which energy does its temperature dependence give?*

**Solution.** Return to the full $m(t)$ of part (b). If $e_1=2e_2$, the coefficient of $e^{-e_1t}$ vanishes, leaving

$$m=2N_Te^{-e_2t}.$$

This is again one exponential of double amplitude. It describes two independent, equivalent electrons: either may leave first, so the first emission is twice as fast as the second. Part (a) gives this ratio for $U=0$ and $c_a=2c_b$. The form of the decay therefore does not prove negative $U$, even when $N_T$ is known independently. In capacitance the two cases differ only slightly. A $U=0$ centre with the same rate and a depth of 0.70 eV has its slab edges set by 0.70 eV rather than 0.60 eV, so $F=0.615$ instead of 0.650, an amplitude about 5% smaller.

In the opposite limit, $r\ll1$, the coefficients both tend to one and $m\simeq N_T(e^{-e_1t}+e^{-e_2t})$. The electrons then leave in two separate steps, each lowering $m$ by $N_T$. The corresponding capacitance steps need not be equal, because the two levels can have different slab edges.

An experiment that distinguishes $r\gg1$ from two independent electrons starts from $V_\mathrm C^-$. Such vacancies give $m=N_Te^{-e_2t}$: half the amplitude, at the fast rate. They can be prepared by interrupting the filling. Where $n\simeq N_D$ during the pulse, emission is negligible beside capture. For $c_a=c_b=c$, initially empty vacancies obey

$$\dot N_0=-cnN_0,\qquad\dot N_1=cn(N_0-N_1).$$

The solution is $N_0=N_Te^{-s}$ and $N_1=N_Tse^{-s}$, with $s=cnt$. The singly charged fraction peaks at $s=1$ with the value $1/e\approx0.37$. In the example this takes $1/(10^{-8}\times10^{15})$ s $=0.1$ µs. The later decay contains a fast component from $V_\mathrm C^-$ and a slow one from $V_\mathrm C^{2-}$. For two independent electrons, both preparations decay at the same rate $e_2$.

Even this comparison establishes only that $r$ is large, not that $U$ is negative. With $U=0$ and $c_a=1000c_b$, part (a) gives $r=250$ and the same pair of decays. To infer the sign of $U$ from $r$ at one temperature, one must also know the capture ratio $c_a/c_b$. Alternatively, $\ln r=\ln(c_a/4c_b)-U/kT$, so the slope of $\ln r$ against $1/kT$ gives $-U$ if $c_a/c_b$ does not depend on temperature. If the captures are thermally activated, the slope also contains the difference of their barriers.

For the temperature dependence, let the capture coefficients vary as the thermal velocity, $T^{1/2}$, while $N_C\propto T^{3/2}$. Then $e_1\propto T^2e^{-\Delta_1/kT}$, and a plot of $\ln(e_1/T^2)$ against $1/kT$ has slope $-\Delta_1$. Decays calculated at 280 K and 320 K give 0.700 eV, the depth of the $(2-/-)$ level and not the mean depth of 0.60 eV. If capture by $V_\mathrm C^-$ is thermally activated with barrier $E_b$, then $c_b$ adds a factor $e^{-E_b/kT}$ and the slope gives $\Delta_1+E_b$.

The lattice of 4H-SiC has two inequivalent carbon sites. At low trap density their signals add, each with its own density, rate $e_1$ and slab edges. The total can then contain two slow exponentials, although each vacancy still releases its two electrons together. The result fails if $r$ is not large, if $N_T$ is not small compared with $N_D$, or if the field changes the emission rates appreciably across the slab.

## Calculated quantities

```
Temperature: 300 K;  kT = 0.02585 eV
Level depth (2-/1-): 0.70 eV
Level depth (1-/0): 0.50 eV
U: -0.20 eV;  mean (2-/0) depth: 0.60 eV
Capture coefficients ca, cb: 1.0e-08, 1.0e-08 cm^3/s
Band density of states NC: 1.0e+19 cm^-3
Donor density ND: 1.0e+15 cm^-3
Trap density NT: 1.0e+12 cm^-3
Relative permittivity: 10.0
Band bending, reverse and pulse: 10.0, 1.0 V
First emission rate e1: 0.3480 s^-1
Second emission rate e2: 199.22 s^-1
Time constant 1/e1: 2.874 s
Mean delay 1/e2: 5.019 ms
Rate ratio r = e2/e1: 572.5
Largest 1- fraction during decay: 0.00173
|U| needed for r = 100: 0.155 eV
Arrhenius slope of simulated decay: 0.7000 eV
Band bending at filled edge: 0.3619 V
Depletion width W: 3.320 um
Pulse depletion width: 1.038 um
Edge distance lambda: 0.609 um
x1, formula and simulation: 0.428, 0.429 um
x2, formula and simulation: 2.711, 2.714 um
Slab factor (x2^2-x1^2)/W^2: 0.6500
Capacitance eps/W: 2.6667 nF/cm^2
Initial dC/C, two-electron formula: -6.4996e-04
Initial dC/C, one-electron formula: -3.2498e-04
Initial dC/C, full simulation: -6.5168e-04
Initial dC, formula: -1.7332 pF/cm^2
Signal fraction at e1*t = 0.5: simulation 0.6031, exponential 0.6065
Signal fraction at e1*t = 1.0: simulation 0.3648, exponential 0.3679
Signal fraction at e1*t = 2.0: simulation 0.1337, exponential 0.1353
Apparent one-electron density: 2.0053e+12 cm^-3
Apparent density / NT: 2.0053
```
